# Largest Thickness Spread for a One-in-a-Billion Line Collapse Fraction

## Problem

A dense array of upright lines is rinsed and dried. While the liquid leaves, its surface tension pulls neighbouring lines together, and lines that are too thin bend until they touch. The line thickness $t$ follows a Gaussian distribution with mean $m=15$ nm and standard deviation $s$, called the spread below. A line collapses if $t<c$, with $c=12$ nm. How large may $s$ be if the expected fraction of collapsed lines must stay below $p=10^{-9}$?

Three assumptions are part of the question. The threshold $c$ is sharp and the same for every line. The mean is on target. The Gaussian law holds far out in the tail, where the collapsing lines are. Here $t$ means the thickness that governs the bending of a line as a whole, not a local reading at one rough spot.

## Hints

1. Give each line a number that is 1 if it collapses and 0 if it does not. What is the mean of this number?
2. Measure the distance from the mean to the threshold in units of $s$. The problem then contains a single unknown number, $z=(m-c)/s$.
3. The Gaussian tail has no elementary antiderivative, but it can be enclosed between two elementary expressions. Write the density $\phi(x)$ as $(1/x)\cdot x\phi(x)$ and integrate by parts.
4. Try $z=6$ first, then correct it with the slope of the tail.

## Full solution

**From lines to one probability.** Let $I_j=1$ if line $j$ collapses and $I_j=0$ otherwise. For $N$ lines the collapsed fraction is $(I_1+\dots+I_N)/N$. The mean of a sum is the sum of the means, and the mean of each $I_j$ is the probability $P(t<c)$. The expected fraction is therefore

$$F=\frac1N\sum_{j=1}^{N}P(t_j<c)=P(t<c).$$

Independence was not used. Lines on one chip may be thin together, which makes the fraction fluctuate more from chip to chip but leaves its mean unchanged, as long as the threshold is one fixed number. If the threshold depends on the neighbour's thickness, as in Variation 2, correlation raises the mean as well. A sampling test had 20 000 chips with 50 lines each, a spread of 1.5 nm, and 60 % of the variance common to all lines of a chip. It gave a mean fraction of $0.0228\pm0.0005$ (standard error), and the single-line probability is 0.0228.

**Standard form.** Put $x=(m-t)/s$, which has mean 0 and standard deviation 1. The condition $t<c$ becomes $x>(m-c)/s$. With the standard normal density and its upper tail,

$$\phi(x)=\frac{e^{-x^2/2}}{\sqrt{2\pi}},\qquad Q(z)=\int_z^\infty\phi(x)\,dx,$$

the expected fraction is

$$F(s)=Q(z),\qquad z=\frac{m-c}{s}=\frac{3\ \text{nm}}{s}.$$

**Why there is one limiting spread.** Since $dQ/dz=-\phi(z)$ and $dz/ds=-(m-c)/s^2$, the two minus signs cancel:

$$\frac{dF}{ds}=\phi(z)\,\frac{m-c}{s^2}>0\qquad(m>c).$$

The fraction rises steadily with the spread, from 0 as $s\to0$ towards $\tfrac12$ as $s\to\infty$. It crosses $p$ once, at

$$s_{\max}=\frac{m-c}{z_p},\qquad Q(z_p)=p.$$

The requirement $F<p$ is met for $s<s_{\max}$ and missed at $s_{\max}$ itself, where $F=p$. Strictly speaking there is no largest allowed spread, only a limit that must not be reached. The condition $m>c$ matters: if the mean lay at or below the threshold, at least half the lines would collapse, whatever the spread.

**Enclosing the tail.** Because $\phi'(x)=-x\phi(x)$, the function $x\phi(x)$ has the antiderivative $-\phi(x)$. Integration by parts gives

$$Q(z)=\int_z^\infty\frac1x\,x\phi\,dx=\frac{\phi(z)}{z}-\int_z^\infty\frac{\phi}{x^2}\,dx .$$

The same step applied to the remaining integral gives

$$\int_z^\infty\frac{\phi}{x^2}\,dx=\int_z^\infty\frac1{x^3}\,x\phi\,dx=\frac{\phi(z)}{z^3}-3\int_z^\infty\frac{\phi}{x^4}\,dx ,$$

so that

$$Q(z)=\frac{\phi(z)}{z}-\frac{\phi(z)}{z^3}+3\int_z^\infty\frac{\phi}{x^4}\,dx .$$

The last integral is positive, so dropping it gives a lower bound. One more integration by parts shows that it equals $\phi(z)/z^5$ minus a positive quantity, so replacing it by $\phi(z)/z^5$ gives an upper bound:

$$\frac{\phi(z)}{z}\left(1-\frac1{z^2}\right)<Q(z)<\frac{\phi(z)}{z}\left(1-\frac1{z^2}+\frac3{z^4}\right).$$

**Bracketing the answer.** Try $s=0.500$ nm, which makes $z=6$. Here $\phi(6)=6.0759\times10^{-9}$ and $\phi(6)/6=1.01265\times10^{-9}$. The upper bound is

$$1.01265\times10^{-9}\left(1-\frac1{36}+\frac3{1296}\right)=9.869\times10^{-10}<10^{-9}.$$

This spread is allowed. Now try $s=0.501$ nm, which makes $z=5.98802$. The lower bound is

$$\frac{\phi(5.98802)}{5.98802}\left(1-\frac1{5.98802^2}\right)=1.060\times10^{-9}>10^{-9}.$$

This spread is too large. The limit lies between 0.500 and 0.501 nm.

**Refining it.** Direct integration of the density gives $Q(6)=9.8659\times10^{-10}$, which lies between the two bounds at $z=6$. Close to $z=6$ the tail follows its tangent, $Q(z)\approx Q(6)-\phi(6)(z-6)$. Setting this equal to $p$ and solving for $z$,

$$z_p\approx6+\frac{Q(6)-p}{\phi(6)}=6-\frac{1.341\times10^{-11}}{6.0759\times10^{-9}}=6-0.0022=5.9978 .$$

The limiting spread is

$$s_{\max}=\frac{3\ \text{nm}}{5.9978}=0.5002\ \text{nm},$$

or 3.3 % of the mean thickness. A root search on the directly integrated tail gives the same value. As a specification, a spread of 0.50 nm meets the requirement, with an expected fraction of $9.87\times10^{-10}$.

**Reading the number.** The margin of 3 nm has to hold six standard deviations. A spread of 1.0 nm, for which the margin is three standard deviations, gives a fraction of $1.35\times10^{-3}$, more than a million times the target. Even 0.6 nm gives $2.87\times10^{-7}$, nearly 300 times the target. This steepness follows from the relative slope

$$\frac{s}{F}\frac{dF}{ds}=\frac{z\,\phi(z)}{Q(z)}=\frac{6\times6.0759\times10^{-9}}{9.8659\times10^{-10}}\approx37\qquad(z=6).$$

A spread larger by 0.1 % raises the fraction by nearly 4 %. Read the other way, the limiting spread depends only weakly on the target: to first order, a tenfold looser target raises it by about $\ln10/37$, or 6 %; the exact change is close to 7 %.

An expected fraction is also not a guarantee. In $10^9$ lines a fraction of $10^{-9}$ means one collapsed line on average. If the lines are independent, the chance of finding none is $(1-10^{-9})^{10^9}\approx e^{-1}$, about 37 %.

**Where the result is fragile.** The answer rests on the Gaussian shape six standard deviations from the mean, which a modest sample cannot confirm. Suppose that one line in $10^4$ belongs to a group with the same mean but twice the spread, 1.0 nm instead of 0.5 nm. The expected fraction becomes

$$(1-10^{-4})\times9.87\times10^{-10}+10^{-4}\times1.35\times10^{-3}=1.36\times10^{-7}.$$

This is 136 times the target, although a sample of 1000 lines would contain on average only 0.1 lines of the wide group.

## Variation 1: the mean is off target

*The process drifts and the mean becomes 14.9 nm, with the threshold still at 12 nm. What happens at a spread of 0.50 nm, and what is the new limit?*

The margin is now 2.9 nm, so $z=2.9/0.50=5.8$ and

$$F=Q(5.8)=3.3\times10^{-9}.$$

A drift of 0.1 nm, less than 1 % of the thickness, more than triples the collapse fraction. The value of $z_p$ belongs to the target alone and does not change, so the limit shrinks in proportion to the margin:

$$s_{\max}=\frac{2.9\ \text{nm}}{5.9978}=0.484\ \text{nm}.$$

## Variation 2: the threshold itself varies

*The threshold depends on the line height $H$. Let the heights have a Gaussian spread of 0.5 %, independent of the thickness. What thickness spread is still allowed?*

**A model of the threshold.** Take two neighbouring lines of thickness $t_1$ and $t_2$, clamped at the base, with liquid left in the gap between them and dry gaps outside. Let $g$ be the gap between the straight lines and $D$ the amount by which it has closed at the top. For zero contact angle the meniscus at the top has radius $(g-D)/2$, so the pressure in the liquid is lower than outside by

$$P=\frac{2\gamma}{g-D},$$

where $\gamma$ is the surface tension. The slight tilt of the bent walls is neglected.

Per unit length, a line has bending stiffness $B=Et^3/12$, with $E$ the plane-strain modulus. The load above height $x$ produces the bending moment $P(H-x)^2/2$, and the curvature at $x$ moves the top by its value times the lever arm $H-x$. The top therefore moves by

$$\int_0^H\frac{P(H-x)^2}{2B}(H-x)\,dx=\frac{PH^4}{8B}=\frac{3PH^4}{2Et^3}.$$

Adding the two lines and inserting $P$ gives the condition for equilibrium:

$$D(g-D)=\frac{3\gamma H^4}{E}\left(\frac1{t_1^3}+\frac1{t_2^3}\right).$$

The left side is at most $g^2/4$, reached at $D=g/2$. If the right side is larger, no equilibrium exists and the lines close until they touch, which is counted here as collapse of the thinner line. The criterion is

$$R=\frac{12\gamma H^4}{Eg^2}\left(\frac1{t_1^3}+\frac1{t_2^3}\right)>1 .$$

**Numbers.** For TiN lines drying from isopropanol, rough values are $E=400$ GPa and $\gamma=0.020$ N/m. Let the pitch be 30 nm, so that $g=30\ \text{nm}-(t_1+t_2)/2$. A 12 nm line beside a 15 nm line has $g=16.5$ nm, and its sum of inverse cubes is $8.75\times10^{-4}\ \text{nm}^{-3}$. With $1\ \text{GPa}=1\ \text{nN/nm}^2$ and $1\ \text{N/m}=1\ \text{nN/nm}$, the condition $R=1$ fixes the height that puts the threshold at 12 nm:

$$H^4=\frac{400\times16.5^2}{12\times0.020\times8.75\times10^{-4}}\ \text{nm}^4=5.19\times10^8\ \text{nm}^4,\qquad H=151\ \text{nm}.$$

Two average lines of this height have $R=0.82$, so the surface tension is already 82 % of the value at which they would collapse, and their gap has closed by 4.3 nm of the 7.5 nm that equilibrium allows. Since $R\propto H^4$ at fixed thickness, a height larger by 0.5 % raises $R$ by 2 %. The threshold thickness then moves from 12.00 to 12.20 nm.

**First estimate.** If the threshold rose linearly with height, by 0.196 nm for each 0.5 %, it would have a Gaussian spread of 0.196 nm. Collapse means that $t-c$ is negative, and the variances of independent quantities add:

$$s^2+(0.196\ \text{nm})^2<(0.5002\ \text{nm})^2\quad\Rightarrow\quad s<0.460\ \text{nm}.$$

**Full average.** Let $c(u)$ be the threshold when the height is $u$ standard deviations above the mean, with both lines of a pair taken to be equally high. The fraction is then

$$F=\int\phi(u)\,Q\!\left(\frac{m-c(u)}{s}\right)du .$$

Numerical integration gives $F=1.4\times10^{-8}$ at $s=0.50$ nm, 14 times the target, and a limiting spread of 0.455 nm. This is slightly below the first estimate because the threshold rises faster than linearly with height. The relative change of $R$ with the thickness of the weak line is

$$\frac{\partial\ln R}{\partial t_1}=-\frac{3/t_1^4}{1/t_1^3+1/t_2^3}+\frac1g .$$

The first term is the gain in stiffness, and the second is the loss from a narrower gap at fixed pitch. With $t_2=15$ nm the sum is $-0.105$ per nm at $t_1=12$ nm but only $-0.033$ per nm at 15 nm. Between 12 and 15 nm, the thicker the line, the more extra thickness it takes to offset the same increase in height.

The average keeps the neighbour at 15 nm. Neighbours of 14.5 and 15.5 nm give thresholds of 12.06 and 11.98 nm, a smaller shift than that from the height, because a thicker neighbour is stiffer but also narrows the gap. Fixing the neighbour still leaves out pairs in which both lines are thin, and these matter so far out in the tail: two lines of 12.8 nm each already have $R$ slightly above 1. If the neighbours vary as well, the allowed spread is smaller than 0.455 nm. It is about 0.44 nm when the two thicknesses are independent and about 0.36 nm when their correlation is 0.6. Even with no height spread, independent neighbours double the fraction at $s=0.50$ nm to about $2\times10^{-9}$.

**Beside real lines.** The modulus of a TiN film depends on how it was deposited, and 400 GPa is a rough value. At fixed height, a modulus lower by 1 % moves the threshold to 12.10 nm. Shear in the line and the off-centre pull of the contact line, both left out of the beam formula, raise $R$ by a little over 1 % at this aspect ratio. They shift the threshold by about 0.1 nm at fixed height, but leave the limit of 0.455 nm unchanged once the height is refitted to a 12 nm threshold. The height of 151 nm, ten times the thickness, was chosen to reproduce the stated threshold and is not a measured limit. The liquid matters strongly: water has a surface tension of roughly 0.07 N/m, and with zero contact angle and all else fixed, $R$ for two average lines would rise to about 2.9, so that even average lines would collapse in this model. One sharp threshold for all lines is an idealisation, since height, modulus and wetting can all vary. Within this model, a height spread of only 0.5 % lowers the allowed thickness spread from 0.500 to 0.455 nm, provided that the mean is on target, the neighbour has the mean thickness and both distributions are Gaussian. The numerical output lists the main computed values.

## Computed values

```
mean thickness: 15.0 nm
critical thickness: 12.0 nm
margin: 3.0 nm
target collapse fraction: 1.0e-09
z at target: 5.99781
limiting spread: 0.50018 nm
limiting spread: 500.18 pm
limiting spread / mean: 3.33 %
limit by root search on integral: 0.50018 nm
normal density at z=6: 6.0759e-09
fraction at spread 0.500 nm: 9.8659e-10
lower bound at 0.500 nm: 9.8452e-10
upper bound at 0.500 nm: 9.8686e-10
z at spread 0.501 nm: 5.98802
lower bound at 0.501 nm: 1.0598e-09
upper bound at 0.501 nm: 1.0623e-09
z after one Newton step from 6: 5.99779
spread from Newton step: 0.50018 nm
fraction at spread 0.6 nm: 2.87e-07
fraction at spread 1.0 nm: 1.35e-03
correlated lines, spread 1.5 nm, sampled: 0.0228
same, standard error: 0.0005
same, Gaussian tail: 0.0228
TiN plane-strain modulus (rough): 400 GPa
isopropanol surface tension (rough): 0.020 N/m
pitch: 30 nm
gap beside a 12 nm line: 16.5 nm
line height giving 12 nm threshold: 150.9 nm
height / mean thickness: 10.1
load ratio at mean thickness: 0.819
threshold, modulus 1 % lower: 12.097 nm
threshold, height 0.5 % larger: 12.196 nm
threshold, neighbour 14.5 nm: 12.056 nm
threshold, neighbour 15.5 nm: 11.984 nm
0.5 % height spread, fraction at 0.5 nm: 1.41e-08
0.5 % height spread, limiting spread: 0.455 nm
mean 0.1 nm thinner, fraction at 0.5 nm: 3.32e-09
mean 0.1 nm thinner, limiting spread: 0.484 nm
share of lines with doubled spread: 1e-04
fraction with that share, base 0.5 nm: 1.36e-07
```
